# The Wigner d-matrix in terms of Jacobi polynomials: two derivations: a numerical check

```python
"""Wigner small-d matrix as a Jacobi polynomial, Hartree atomic units (hbar=1).
Reference side: d = expm(-i beta J_y) from Condon-Shortley ladder matrices.
Tested: polynomial model, Wigner sum, Rodrigues -> Leibniz sum, symmetries,
the four regional formulas (with borders), small-angle phase, 2 pi sign,
Legendre case, orthogonality in j, zero count, and a J=4 (Pr3+) example.
All j, m are passed doubled (tj = 2j, tp = 2m', tm = 2m)."""
import numpy as np
import sympy as sp
from math import factorial as F, comb, sqrt, sin, cos, pi
from scipy.linalg import expm
from scipy.special import eval_jacobi, eval_legendre
from scipy.constants import physical_constants

def ms(tj):
    return list(range(tj, -tj - 1, -2))

def idx(tj, tm):
    return (tj - tm) // 2

def jplus(tj):
    Jp = np.zeros((tj + 1, tj + 1))
    for tm in ms(tj)[1:]:
        Jp[idx(tj, tm + 2), idx(tj, tm)] = sqrt(tj*(tj + 2) - tm*(tm + 2)) / 2
    return Jp

def generator(tj):              # -i J_y = -(J+ - J-)/2, real antisymmetric
    return -(jplus(tj) - jplus(tj).T) / 2

def d_def(tj, beta):
    return expm(beta * generator(tj))

def d_wigner(tj, tp, tm, beta):
    c, s = cos(beta/2), sin(beta/2)
    A, B, C, D = (tj+tp)//2, (tj-tp)//2, (tj+tm)//2, (tj-tm)//2
    q = (tp - tm)//2
    tot = sum((-1)**(q+t) * c**(tj-q-2*t) * s**(q+2*t)
              / (F(C-t)*F(t)*F(q+t)*F(B-t))
              for t in range(max(0, -q), min(C, B) + 1))
    return sqrt(F(A)*F(B)*F(C)*F(D)) * tot

def regions(tj, tp, tm):        # every region containing (m', m): name,k,a,b,xi
    q, p, out = (tp - tm)//2, (tp + tm)//2, []
    sign = -1 if q % 2 else 1
    if tp >= abs(tm): out.append(("I", (tj-tp)//2, q, p, sign))
    if tm >= abs(tp): out.append(("II", (tj-tm)//2, -q, p, 1))
    if -tm >= abs(tp): out.append(("III", (tj+tm)//2, q, -p, sign))
    if -tp >= abs(tm): out.append(("IV", (tj+tp)//2, -q, -p, 1))
    return out

def norm(k, a, b):
    return sqrt(F(k)*F(k+a+b) / (F(k+a)*F(k+b)))

def d_jacobi(k, a, b, xi, beta):
    return (xi * norm(k, a, b) * sin(beta/2)**a * cos(beta/2)**b
            * eval_jacobi(k, a, b, cos(beta)))

# Steps 1-2: polynomial model, ladder elements, generator, coefficients
u, v, c, s, x = sp.symbols("u v c s x")
def basis(tj, tm, U, V):
    p, q = (tj+tm)//2, (tj-tm)//2
    return U**p * V**q / sp.sqrt(F(p)*F(q))
b0 = 0.9
for tj in range(1, 5):
    D, Jp = d_def(tj, b0), jplus(tj)
    for tm in ms(tj):
        if tm < tj:
            r = sp.cancel(u*sp.diff(basis(tj, tm, u, v), v) / basis(tj, tm+2, u, v))
            assert abs(float(r) - Jp[idx(tj, tm+2), idx(tj, tm)]) < 1e-12
        T = sp.expand(basis(tj, tm, c*u + s*v, -s*u + c*v))
        dT = -s/2*sp.diff(T, c) + c/2*sp.diff(T, s)      # d/d beta
        assert sp.expand(dT - (v*sp.diff(T, u) - u*sp.diff(T, v))/2) == 0
        for tp in ms(tj):
            p, q = (tj+tp)//2, (tj-tp)//2
            co = T.coeff(u, p).coeff(v, q).subs({c: cos(b0/2), s: sin(b0/2)})
            assert abs(float(co)*sqrt(F(p)*F(q)) - D[idx(tj, tp), idx(tj, tm)]) < 1e-12

# Step 4: Rodrigues (exact division) against the Leibniz sum and scipy
for k in range(5):
    for a in range(4):
        for b in range(4):
            W = sp.Poly((1-x)**(k+a) * (1+x)**(k+b), x, domain="QQ")
            for _ in range(k):
                W = W.diff(x)
            quo, rem = W.div(sp.Poly((1-x)**a * (1+x)**b, x, domain="QQ"))
            assert rem.is_zero
            rod = sp.Poly(quo.as_expr()*sp.Rational((-1)**k, 2**k*F(k)), x, domain="QQ")
            lei = sum(comb(k+a, k-t)*comb(k+b, t)*((x-1)/2)**t*((x+1)/2)**(k-t)
                      for t in range(k+1))
            assert sp.expand(rod.as_expr() - lei) == 0
            assert rod.eval(1) == comb(k+a, k)
            assert rod.LC() == sp.Rational(comb(2*k+a+b, k), 2**k)
            assert abs(float(rod.eval(sp.Rational(3, 10))) - eval_jacobi(k, a, b, 0.3)) < 1e-11

# Steps 3, 5-9: sum, symmetries, regions, borders, phases; 2j = 0..12
err_w = err_j = 0.0
count = {"I": 0, "II": 0, "III": 0, "IV": 0}
for tj in range(13):
    G = generator(tj)
    for beta in (-2.1, 0.4, 1.3, 2.9, 4.4, 7.0):
        D = d_def(tj, beta)
        assert np.allclose(d_def(tj, beta + 2*pi), (-1)**tj * D, atol=1e-11)
        if tj % 2 == 0:
            assert abs(D[tj//2, tj//2] - eval_legendre(tj//2, cos(beta))) < 1e-11
        for tp in ms(tj):
            for tm in ms(tj):
                ref = D[idx(tj, tp), idx(tj, tm)]
                sg = (-1)**(abs(tp - tm)//2)
                assert abs(ref - sg*D[idx(tj, tm), idx(tj, tp)]) < 1e-11
                assert abs(ref - D[idx(tj, -tm), idx(tj, -tp)]) < 1e-11
                assert abs(ref - sg*D[idx(tj, -tp), idx(tj, -tm)]) < 1e-11
                err_w = max(err_w, abs(ref - d_wigner(tj, tp, tm, beta)))
                regs = regions(tj, tp, tm)
                assert regs
                for name, k, a, b, xi in regs:
                    assert min(k, a, b) >= 0 and 2*k + a + b == tj
                    err_j = max(err_j, abs(ref - d_jacobi(k, a, b, xi, beta)))
                    count[name] += 1
    for tp in ms(tj):           # lowest Taylor coefficient fixes the phase
        for tm in ms(tj):
            _, k, a, b, xi = regions(tj, tp, tm)[0]
            tay = np.linalg.matrix_power(G, a)[idx(tj, tp), idx(tj, tm)] / F(a)
            pred = xi * norm(k, a, b) * comb(k+a, k) / 2**a
            assert abs(tay - pred) < 1e-12 * abs(pred)
assert err_w < 1e-11 and err_j < 1e-11
print("elements tested per region (2j<=12, 6 angles):", count)
print(f"max |expm - Wigner sum|  = {err_w:.1e}")
print(f"max |expm - Jacobi form| = {err_j:.1e}")

# Orthogonality in j: Gauss-Legendre is exact (integrand polynomial in x)
xs, ws = np.polynomial.legendre.leggauss(16)
tab = {tj: np.array([d_def(tj, np.arccos(z)) for z in xs]) for tj in range(9)}
for t1 in range(9):
    for t2 in range(t1, 9, 2):
        for tp in ms(t1):
            for tm in ms(t1):
                val = np.sum(ws * tab[t1][:, idx(t1, tp), idx(t1, tm)]
                             * tab[t2][:, idx(t2, tp), idx(t2, tm)])
                assert abs(val - (2/(t1+1) if t1 == t2 else 0)) < 1e-11

# Sign changes in (0, pi); values at round-off level are skipped
grid = np.linspace(0.01, pi - 0.01, 700)
for tj in (7, 8):
    vals = np.array([d_def(tj, g) for g in grid])
    for tp in ms(tj):
        for tm in ms(tj):
            y = vals[:, idx(tj, tp), idx(tj, tm)]
            y = y[np.abs(y) > 1e-10]
            assert np.sum(y[1:]*y[:-1] < 0) == regions(tj, tp, tm)[0][1]

# Worked example
tj, beta, B = 8, pi/3, 1.0e-5
S, C = sin(beta/2), cos(beta/2)
D = d_def(tj, beta)
meV = 1e3 * physical_constants["Hartree energy in eV"][0]
print(f"input: J = 4, beta = pi/3 = {beta:.6f} rad, x = cos beta = {cos(beta):.6f}")
print(f"sin(beta/2) = {S:.6f}, cos(beta/2) = {C:.6f} (dimensionless)")
k, a, b = 2, 1, 3
terms = [comb(k+a, k-t)*comb(k+b, t)*(-S*S)**t*(C*C)**(k-t) for t in range(3)]
print("Leibniz terms t=0,1,2 of P_2^(1,3):", ", ".join(f"{z:.6f}" for z in terms))
print(f"P_2^(1,3)(1/2) = {sum(terms):.6f}, N = {norm(k, a, b):.6f}, "
      f"s^a c^b = {S**a*C**b:.6f}")
for mp, m in ((2, 1), (1, 2), (-1, -2), (-2, -1)):
    name, k, a, b, xi = regions(tj, 2*mp, 2*m)[0]
    val, ref = d_jacobi(k, a, b, xi, beta), D[idx(tj, 2*mp), idx(tj, 2*m)]
    assert abs(val - ref) < 1e-12 and abs(abs(ref) - 3*sqrt(6)/32) < 1e-12
    print(f"(m',m)=({mp:+d},{m:+d}) region {name}: k={k} a={a} b={b} xi={xi:+d} "
          f"d={val:+.6f} expm={ref:+.6f}")
print(f"3 sqrt(6)/32 = {3*sqrt(6)/32:.6f}")
print(f"input: B = {B:.1e} hartree = {B*meV:.4f} meV; column m = 2")
wsum = jz = energy = 0.0
for mp in range(4, -5, -1):
    name, k, a, b, xi = regions(tj, 2*mp, 4)[0]
    val = d_jacobi(k, a, b, xi, beta)
    assert abs(val - D[idx(tj, 2*mp), idx(tj, 4)]) < 1e-12
    wsum += val**2
    jz += mp * val**2
    energy += B * (3*mp*mp - 20) * val**2
    print(f"m'={mp:+d} {name:>2} k={k} a={a} b={b} xi={xi:+d} N={norm(k, a, b):.5f} "
          f"P={eval_jacobi(k, a, b, cos(beta)):+.5f} d={val:+.6f} "
          f"d^2={val**2:.6f} E/B={3*mp*mp-20:+d}")
P2 = (3*cos(beta)**2 - 1) / 2
closed = B * (3*4 - 20) * P2
assert abs(wsum - 1) < 1e-12 and abs(jz - 2*cos(beta)) < 1e-12
assert abs(energy - closed) < 1e-12 * B
print(f"sum d^2 = {wsum:.6f}, <J_z> = {jz:.6f} hbar, m cos beta = {2*cos(beta):.6f}")
print(f"3m^2 - J(J+1) = {3*4-20}, P_2(cos beta) = {P2:.6f}")
print(f"<H> from d^2 = {energy:.6e} hartree = {energy*meV:.4f} meV")
print(f"<H> closed form = {closed:.6e} hartree")
print(f"orthogonality norm 2/(2J+1) = {2/9:.6f}")
name, k, a, b, xi = regions(5, 3, 1)[0]
print(f"j=5/2 (3/2,1/2) region {name}: k={k} a={a} b={b} xi={xi:+d} "
      f"N={norm(k, a, b):.6f} P={eval_jacobi(k, a, b, cos(beta)):.6f} "
      f"s^a c^b={S**a*C**b:.6f}")
for lab, ang in (("beta", beta), ("beta+2pi", beta + 2*pi)):
    val = d_jacobi(k, a, b, xi, ang)
    assert abs(val - d_def(5, ang)[idx(5, 3), idx(5, 1)]) < 1e-12
    print(f"d^(5/2)_(3/2,1/2)({lab}) = {val:+.6f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
elements tested per region (2j<=12, 6 angles): {'I': 1512, 'II': 1512, 'III': 1512, 'IV': 1512}
max |expm - Wigner sum|  = 1.6e-13
max |expm - Jacobi form| = 1.6e-13
input: J = 4, beta = pi/3 = 1.047198 rad, x = cos beta = 0.500000
sin(beta/2) = 0.500000, cos(beta/2) = 0.866025 (dimensionless)
Leibniz terms t=0,1,2 of P_2^(1,3): 1.687500, -2.812500, 0.625000
P_2^(1,3)(1/2) = -0.500000, N = 1.414214, s^a c^b = 0.324760
(m',m)=(+2,+1) region I: k=2 a=1 b=3 xi=-1 d=+0.229640 expm=+0.229640
(m',m)=(+1,+2) region II: k=2 a=1 b=3 xi=+1 d=-0.229640 expm=-0.229640
(m',m)=(-1,-2) region III: k=2 a=1 b=3 xi=-1 d=+0.229640 expm=+0.229640
(m',m)=(-2,-1) region IV: k=2 a=1 b=3 xi=+1 d=-0.229640 expm=-0.229640
3 sqrt(6)/32 = 0.229640
input: B = 1.0e-05 hartree = 0.2721 meV; column m = 2
m'=+4  I k=0 a=2 b=6 xi=+1 N=5.29150 P=+1.00000 d=+0.558088 d^2=0.311462 E/B=+28
m'=+3  I k=1 a=1 b=5 xi=-1 N=1.87083 P=+0.00000 d=-0.000000 d^2=0.000000 E/B=+7
m'=+2  I k=2 a=0 b=4 xi=+1 N=1.00000 P=-0.75000 d=-0.421875 d^2=0.177979 E/B=-8
m'=+1 II k=2 a=1 b=3 xi=+1 N=1.41421 P=-0.50000 d=-0.229640 d^2=0.052734 E/B=-17
m'=+0 II k=2 a=2 b=2 xi=+1 N=1.58114 P=+0.75000 d=+0.222348 d^2=0.049438 E/B=-20
m'=-1 II k=2 a=3 b=1 xi=+1 N=1.41421 P=+3.00000 d=+0.459279 d^2=0.210938 E/B=-17
m'=-2 II k=2 a=4 b=0 xi=+1 N=1.00000 P=+6.25000 d=+0.390625 d^2=0.152588 E/B=-8
m'=-3 IV k=1 a=5 b=1 xi=+1 N=1.87083 P=+4.00000 d=+0.202523 d^2=0.041016 E/B=+7
m'=-4 IV k=0 a=6 b=2 xi=+1 N=5.29150 P=+1.00000 d=+0.062010 d^2=0.003845 E/B=+28
sum d^2 = 1.000000, <J_z> = 1.000000 hbar, m cos beta = 1.000000
3m^2 - J(J+1) = -8, P_2(cos beta) = -0.125000
<H> from d^2 = 1.000000e-05 hartree = 0.2721 meV
<H> closed form = 1.000000e-05 hartree
orthogonality norm 2/(2J+1) = 0.222222
j=5/2 (3/2,1/2) region I: k=1 a=1 b=2 xi=-1 N=1.414214 P=0.750000 s^a c^b=0.375000
d^(5/2)_(3/2,1/2)(beta) = -0.397748
d^(5/2)_(3/2,1/2)(beta+2pi) = +0.397748
ALL CHECKS PASSED
```
